# How do the lines of a clump give the bright state, the dark states and their couplings?

**Question**

I am working on a single $J,K$ clump of the propyne $2\nu_1$ band: one lower rotational level, and a group of resolved lines where I expected one. The Lawrance–Knight recipe takes the positions $E_n$ and normalised intensities $p_n$, puts the bright state at their weighted mean, and puts the dark states at the zeros of $\sum_n p_n/(E-E_n)$. It then gets each coupling from the slope at a zero, with no fitting.

For practice I made up this model clump. The readings are not propyne data, and the positions are offsets from an arbitrary origin.

| Line $n$ | Position (cm⁻¹) | Line strength (arbitrary units) |
|---|---|---|
| 1 | -0.090 | 8 |
| 2 | -0.035 | 25 |
| 3 | 0.010 | 40 |
| 4 | 0.050 | 20 |
| 5 | 0.120 | 7 |

Why does the recipe work, and is its answer unique? Can it be derived in two independent ways, and what does each way assume?

**Answer**

The first derivation starts from the Hamiltonian and compares two expressions for one element of its resolvent. The second starts from the lines and constructs the dark states as vectors. The first proves that the answer is unique, and the second proves that an answer exists.

## Conventions and the result

Energies are in wavenumber units, with an arbitrary origin. The upper levels of the clump have the same $J$ and symmetry and span a space of finite dimension $N\ge2$, on which the Hamiltonian $H$ is Hermitian and independent of time. Its normalised eigenstates are $|n\rangle$, with energies $E_n$ in ascending order.

The bright state $|s\rangle$ is the zeroth-order $2\nu_1$ state with the chosen $J,K$. The dark states $|k\rangle$, $k=1,\dots,N-1$, are defined by diagonalising $H$ within the subspace orthogonal to $|s\rangle$. Writing their energies as $\varepsilon_k$, we have

$$H=E_s|s\rangle\langle s|+\sum_k\varepsilon_k|k\rangle\langle k|+\sum_kV_k\big(|s\rangle\langle k|+|k\rangle\langle s|\big).\tag{1}$$

The phase of each $|k\rangle$ is chosen to make $V_k$ real and non-negative. A dark state with $V_k=0$ is an eigenstate with no bright character, and we drop it. Degenerate dark states can be rotated among themselves so that one combination carries all their coupling, and we drop the others. Hence the $\varepsilon_k$ are distinct and every $V_k>0$.

Assume linear absorption from one lower level $|g\rangle$ into unpopulated upper levels. The line strength $S_n$, meaning the integrated absorption divided by the transition frequency, is then proportional to $|\langle n|\mu|g\rangle|^2$, where $\mu$ is the dipole operator. Assume also that $\langle k|\mu|g\rangle=0$ for every dark state, so that $\langle n|\mu|g\rangle=\langle n|s\rangle\langle s|\mu|g\rangle$. The population, the rotational factor and the vibrational transition moment are common to all lines and cancel on normalising:

$$p_n=\frac{S_n}{\sum_mS_m}=|\langle s|n\rangle|^2,\qquad\sum_np_n=1.\tag{2}$$

From the lines, define

$$G(E)=\sum_n\frac{p_n}{E-E_n},\qquad\bar E=\sum_np_nE_n,\tag{3}$$

along with the variance $\sigma^2=\sum_np_n(E_n-\bar E)^2$ and the third central moment $M_3=\sum_np_n(E_n-\bar E)^3$. We shall prove the **moment sum rules**

$$E_s=\bar E,\qquad\sum_kV_k^2=\sigma^2,\qquad\sum_kV_k^2(\varepsilon_k-E_s)=M_3,\tag{4}$$

and the **Lawrance–Knight deconvolution**

$$G(\varepsilon_k)=0,\qquad V_k^2=\left[\sum_n\frac{p_n}{(\varepsilon_k-E_n)^2}\right]^{-1}.\tag{5}$$

## Derivation 1: the resolvent

**Evaluate it in the eigenbasis.** For $E$ off the real axis, inserting $\sum_n|n\rangle\langle n|=1$ and using (2) gives

$$\langle s|(E-H)^{-1}|s\rangle=\sum_n\frac{|\langle s|n\rangle|^2}{E-E_n}=G(E).$$

**Evaluate it in the zeroth-order basis.** Write $(E-H)^{-1}|s\rangle=a|s\rangle+\sum_kb_k|k\rangle$, so that $a=G(E)$. Apply $E-H$ to both sides and take components with (1):

$$(E-E_s)\,a-\sum_kV_kb_k=1,\qquad(E-\varepsilon_k)\,b_k-V_ka=0.$$

The second equation gives $b_k=V_ka/(E-\varepsilon_k)$. Substituting this in the first yields

$$\frac1{G(E)}=E-E_s-\sum_k\frac{V_k^2}{E-\varepsilon_k}\equiv F(E).\tag{6}$$

Both sides are rational functions, so the identity extends to the real axis. The left side is built from the spectrum and the right side from the unknown parameters.

**Count the lines.** On the real axis,

$$F'(E)=1+\sum_k\frac{V_k^2}{(E-\varepsilon_k)^2}>0.$$

The $N-1$ poles of $F$ cut the axis into $N$ intervals, and on each of them $F$ rises from $-\infty$ to $+\infty$. Thus $F$ has $N$ simple zeros. These are the poles $E_n$ of $G$, with residues $p_n=1/F'(E_n)>0$. The Hamiltonian (1) therefore gives $N$ distinct lines of nonzero strength, with one dark level between each neighbouring pair.

**Compare at large $E$.** Put $z=E-\bar E$ and expand each term of (3) as a geometric series. The $z^{-2}$ term vanishes by the definition of $\bar E$, leaving

$$G=\frac1z+\frac{\sigma^2}{z^3}+\frac{M_3}{z^4}+O(z^{-5}),$$

$$\frac1G=z-\frac{\sigma^2}{z}-\frac{M_3}{z^2}+O(z^{-3}).$$

The same expansion of the right side of (6) is

$$F=z+(\bar E-E_s)-\frac1z\sum_kV_k^2-\frac1{z^2}\sum_kV_k^2(\varepsilon_k-\bar E)+O(z^{-3}).$$

Equating the coefficients of $z^0$, $z^{-1}$ and $z^{-2}$ gives the three rules (4) in turn.

**Compare at the poles.** The poles of $F$ are the zeros of $G$, so the zeros of $G$ are the dark energies. Near one of them, (6) reads $1/G=-V_k^2/(E-\varepsilon_k)+O(1)$, and therefore

$$G(E)=-\frac{E-\varepsilon_k}{V_k^2}+O\big((E-\varepsilon_k)^2\big).$$

The slope at the zero is $G'(\varepsilon_k)=-1/V_k^2$. Differentiating (3) gives $G'(E)=-\sum_np_n/(E-E_n)^2$, and equating the two slopes completes (5).

## Derivation 2: constructing the dark states

**Start from the lines.** Take $N$ distinct energies $E_n$ and positive weights $p_n$ that sum to one. In the eigenbasis $H$ is diagonal, and the phases of the $|n\rangle$ can be chosen so that

$$|s\rangle=\sum_n\sqrt{p_n}\,|n\rangle.$$

We seek the states that diagonalise $H$ in the subspace orthogonal to this known vector. By the Rayleigh–Ritz principle they are the stationary points of $\langle x|H|x\rangle$ under the constraints $\langle x|x\rangle=1$ and $\langle s|x\rangle=0$. Since $H$ and $|s\rangle$ are real in this basis, real components $x_n=\langle n|x\rangle$ suffice.

**Solve the constrained problem.** With Lagrange multipliers $\varepsilon$ and $2\lambda$, make

$$L=\sum_nE_nx_n^2-\varepsilon\Big(\sum_nx_n^2-1\Big)-2\lambda\sum_n\sqrt{p_n}\,x_n$$

stationary. The conditions $\partial L/\partial x_n=0$ are

$$(E_n-\varepsilon)\,x_n=\lambda\sqrt{p_n},\quad\text{or}\quad H|x\rangle=\varepsilon|x\rangle+\lambda|s\rangle.\tag{7}$$

If $\lambda$ were zero, $|x\rangle$ would be one of the $|n\rangle$ up to sign, and none of these is orthogonal to $|s\rangle$. So $\lambda\ne0$, and (7) then forbids $\varepsilon=E_n$. We may divide:

$$x_n=\frac{\lambda\sqrt{p_n}}{E_n-\varepsilon}.\tag{8}$$

The two constraints become

$$\langle s|x\rangle=-\lambda\,G(\varepsilon)=0,\qquad\langle x|x\rangle=\lambda^2\sum_n\frac{p_n}{(E_n-\varepsilon)^2}=1.\tag{9}$$

Here $G(\varepsilon)=0$ expresses the orthogonality of a dark state to the bright state.

**Count the solutions.** Between neighbouring lines $G$ falls monotonically from $+\infty$ to $-\infty$, so each gap contains one zero. Below $E_1$ or above $E_N$ all terms of $G$ have the same sign, and there is no zero. This gives $N-1$ roots,

$$E_1<\varepsilon_1<E_2<\dots<\varepsilon_{N-1}<E_N.\tag{10}$$

For each root take the positive $\lambda_k$ that satisfies (9), and call the vector (8) $|k\rangle$.

**Check that they form a basis.** For $k\ne l$, partial fractions give

$$\langle k|l\rangle=\lambda_k\lambda_l\sum_n\frac{p_n}{(E_n-\varepsilon_k)(E_n-\varepsilon_l)}=\lambda_k\lambda_l\,\frac{G(\varepsilon_k)-G(\varepsilon_l)}{\varepsilon_l-\varepsilon_k}=0.$$

Together with $|s\rangle$ we have $N$ orthonormal vectors, which form a complete basis.

**Read off the matrix elements.** Projecting (7) on $\langle l|$ and on $\langle s|$ gives

$$\langle l|H|k\rangle=\varepsilon_k\delta_{lk},\qquad\langle s|H|k\rangle=\lambda_k.$$

Thus $H$ has the form (1), with the multiplier $\lambda_k$ as the coupling $V_k$. The two constraints (9) are then the two statements (5).

**Obtain the sum rules.** First, $E_s=\langle s|H|s\rangle=\sum_np_nE_n$. Next, write the vector $|d\rangle=(H-E_s)|s\rangle$ in both bases:

$$|d\rangle=\sum_n\sqrt{p_n}\,(E_n-E_s)|n\rangle=\sum_kV_k|k\rangle.$$

Its squared norm is $\sigma^2$ in the first basis and $\sum_kV_k^2$ in the second. Likewise $\langle d|(H-E_s)|d\rangle$ is $M_3$ in the first and $\sum_kV_k^2(\varepsilon_k-E_s)$ in the second. This completes (4).

## Your model clump

Normalising the five strengths and taking moments puts the bright state at 0.00645 cm⁻¹, with a variance of 0.00246 cm⁻² and a standard deviation of 0.0496 cm⁻¹. By (10), each zero of $G$ is bracketed by two neighbouring lines. Solving (5) in each gap gives:

| Dark state $k$ | Between lines | $\varepsilon_k$ (cm⁻¹) | $V_k$ (cm⁻¹) |
|---|---|---|---|
| 1 | 1 and 2 | -0.0830 | 0.0237 |
| 2 | 2 and 3 | -0.0193 | 0.0255 |
| 3 | 3 and 4 | 0.0384 | 0.0221 |
| 4 | 4 and 5 | 0.1124 | 0.0276 |

The squared couplings add to 0.00246 cm⁻², equal to the variance. Inserting these parameters in (1) and diagonalising returns your five positions and their normalised strengths.

## What each route assumes

**The resolvent route** takes the finite Hamiltonian (1) as given, with distinct dark energies and nonzero couplings. The elimination leading to (6) uses the absence of matrix elements between different dark states. Hermiticity supplies the orthonormal eigenbasis, and (2) identifies the residues of $G$ with the observed weights. The poles, residues and polynomial part of $1/G$ are fixed by the spectrum, so this route proves **uniqueness**: two Hamiltonians of the form (1) with the same spectrum and weights agree up to the labelling of the dark states.

**The constructive route** assumes distinct real energies, positive normalised weights and an orthonormal eigenstate for each line. It uses the inner product throughout, and it obtains the form (1) as a conclusion. It therefore proves **existence**: every such list of lines comes from a Hamiltonian of that form. The $N$ positions and $N-1$ independent weights correspond one to one with $E_s$, the $N-1$ dark energies and the $N-1$ positive couplings.

**Both routes** share three premises that govern how the output is read.

1. *One lower level and one bright state.* Since any list of lines can be inverted, reproducing the spectrum does not test this premise. If the zeroth-order dark states have transition moments of their own, (2) still holds with $|s\rangle$ replaced by the normalised projection of $\mu|g\rangle$ on the clump. The recovered $E_s$ and $V_k$ then belong to that mixture.

2. *A diagonalised dark block.* A unitary change of basis among the dark states leaves the spectrum unchanged while redistributing the couplings. The $V_k$ refer to the basis in which the dark block is diagonal, so the spectrum does not determine the couplings to individual normal-mode states, or the signs of the $V_k$. The sum of the squared moduli of the couplings is $\langle d|d\rangle=\sigma^2$ in every orthonormal dark basis.

3. *A complete list of resolved lines.* Suppose the recorded lines have mean $\bar E_0$ and variance $\sigma_0^2$, and a missed line at $\bar E_0+D$ carries a fraction $q$ of the total strength. The first and second moments about $\bar E_0$ are then $qD$ and $(1-q)\sigma_0^2+qD^2$, so (4) gives

$$E_s=\bar E_0+qD,\qquad\sum_kV_k^2=(1-q)\,\sigma_0^2+q(1-q)\,D^2.$$

In your model clump, an assumed missed line with $q$ = 0.01 and $D$ = 0.5 cm⁻¹ moves the bright state by 0.0050 cm⁻¹ and multiplies the summed squared couplings by 2.00.